# Depth-Resolved Photogeneration in a Multilayer Photodiode by Transfer Matrices

## Result

Monochromatic light falls at normal incidence on a stack of flat, homogeneous, isotropic, nonmagnetic layers with complex indices $N_j=n_j+i\kappa_j$. The incident medium (index $n_0$) and exit medium (index $n_s$) are lossless. With time factor $e^{-i\omega t}$, absorption means $\kappa_j>0$. The absorption rate per incident photon and unit depth is

$$g(z)=\frac{k_0\,\mathrm{Im}(N^2)\,|E(z)|^2}{n_0|E_{\rm inc}|^2},\qquad k_0=\frac{\omega}{c}, \tag{1}$$

and it satisfies

$$R+T+\sum_j A_j=1,\qquad A_j=\int_{\text{layer }j} g\,dz. \tag{2}$$

For incident photon flux $\Phi$, the volume absorption rate is $G=\Phi g$. This is the pair generation rate where absorption is interband and each photon makes one pair. Free-carrier absorption enters (2) but produces heat.

For a uniform absorber of thickness $L$ under a lossless coating, the ratio to Beer-Lambert generation is

$$\frac{g}{g_{\rm BL}}=\frac{|1+\rho e^{2ik(L-z)}|^2}{|1-r'\rho e^{2ikL}|^2},\qquad k=k_0N, \tag{3}$$

where $\rho$ and $r'$ are the reflection amplitudes seen from inside the absorber at its back and front. In the germanium photodiode computed below, the intrinsic layer absorbs 0.583 of the incident photons; Beer-Lambert gives 0.455.

## From the field to the generation rate

In atomic units $\hbar=1$, the vacuum permittivity is $1/4\pi$, and $c$ is the inverse fine-structure constant. The current density of the medium is $J=-i\omega(N^2-1)E/4\pi$. The mean power per unit volume that it takes from the field is

$$\tfrac12\mathrm{Re}(JE^*)=\frac{\omega\,\mathrm{Im}(N^2)|E|^2}{8\pi}.$$

Dividing by the photon energy $\omega$ gives $G=\mathrm{Im}(N^2)|E|^2/8\pi$. The incident irradiance is $cn_0|E_{\rm inc}|^2/8\pi$, so $\Phi=cn_0|E_{\rm inc}|^2/(8\pi\omega)$. The quotient $G/\Phi$ is (1).

Since $\mathrm{Im}(N^2)=2n\kappa$ and the absorption coefficient is $\alpha=2k_0\kappa$, (1) can also be written, for $|E_{\rm inc}|=1$, as $g=(n/n_0)\alpha|E|^2$. The factor $n/n_0$ is needed because a given $|E|^2$ carries more power in a medium of higher index.

## The layer matrix

At normal incidence Maxwell's equations reduce to $E''=-k_0^2N^2E$. Define $F=E'/k_0$; then

$$E'=k_0F,\qquad F'=-k_0N^2E. \tag{4}$$

Tangential $E$ is continuous at an interface. Faraday's law makes tangential $H$ proportional to $E'$, with the same constant in all nonmagnetic layers, so $F$ is continuous too.

Across a layer of thickness $d$, with $\delta=k_0Nd$, the solution of (4) is

$$E(z+d)=E\cos\delta+\frac{F}{N}\sin\delta,\qquad F(z+d)=-NE\sin\delta+F\cos\delta,$$

where $E,F$ on the right are taken at $z$. The determinant is $\cos^2\delta+\sin^2\delta=1$, so the inverse follows by reversing the sign of the off-diagonal elements:

$$\begin{pmatrix}E\\F\end{pmatrix}_{z}=\begin{pmatrix}\cos\delta&-\sin\delta/N\\N\sin\delta&\cos\delta\end{pmatrix}\begin{pmatrix}E\\F\end{pmatrix}_{z+d}. \tag{5}$$

The exit medium contains an outgoing wave alone, so $(E,F)=t(1,in_s)$ at its boundary. The recursion can start with $t=1$ and be normalized at the end.

At the top of each layer, split the field into forward and backward amplitudes $a,b$. Then $E=a+b$ and $F=iN(a-b)$, hence

$$a=\frac{E-iF/N}{2},\qquad b=\frac{E+iF/N}{2}. \tag{6}$$

In the incident medium these are $a_0$ and $b_0$. Dividing all amplitudes by $a_0$ sets $|E_{\rm inc}|=1$, and

$$r=b_0/a_0,\quad t=1/a_0,\quad R=|r|^2,\quad T=n_s|t|^2/n_0.$$

## Why the balance closes

Define the normalized flux $s=\mathrm{Im}(E^*F)/n_0$. From (4),

$$s'=\frac{1}{n_0}\mathrm{Im}\left(k_0|F|^2-k_0N^2|E|^2\right)=-g, \tag{7}$$

because $|F|^2$ is real. Thus a layer's absorption is the flux entering its top minus the flux leaving its bottom. Continuity of $E$ and $F$ makes $s$ continuous, and the interior values cancel in the sum over layers.

At the front, $E=1+r$ and $F=in_0(1-r)$, so

$$s=\mathrm{Re}[(1+r^*)(1-r)]=1-|r|^2,$$

since $r^*-r$ is imaginary. At the exit $s=n_s|t|^2/n_0=T$. The difference is $1-R-T$, which proves (2).

For a check that does not merely repeat this cancellation, integrate $g$ itself. Inside a layer, with $z$ measured from its top,

$$|E|^2=|a|^2e^{-\alpha z}+|b|^2e^{\alpha z}+2\mathrm{Re}(ab^*e^{i\beta z}),\qquad \beta=2k_0n.$$

The first two terms integrate to $|a|^2(1-e^{-\alpha d})/\alpha$ and $|b|^2(e^{\alpha d}-1)/\alpha$. The third gives $2\,\mathrm{Im}[ab^*(e^{i\beta d}-1)]/\beta$. Multiplying by $n\alpha/n_0$ and using $n\alpha/\beta=\kappa$,

$$A_j=\frac{1}{n_0}\Big\{n\big[|a|^2(1-e^{-\alpha d})+|b|^2(e^{\alpha d}-1)\big]+2\kappa\,\mathrm{Im}\big[ab^*(e^{i\beta d}-1)\big]\Big\}. \tag{8}$$

## Pseudocode

```
input: N[0..M+1], d[1..M], k0, photon flux Phi
E = 1;  F = i*N[M+1]
for j = M down to 1:
    p = k0*N[j]*d[j]
    (E, F) = (cos(p)*E - sin(p)*F/N[j],
              N[j]*sin(p)*E + cos(p)*F)
    a[j] = (E - i*F/N[j])/2
    b[j] = (E + i*F/N[j])/2
a0 = (E - i*F/N[0])/2
b0 = (E + i*F/N[0])/2
R = |b0/a0|^2;  T = N[M+1]/N[0]/|a0|^2
divide every a[j], b[j] by a0
for each layer j:
    A[j] = closed integral (8)
    for each mesh edge z in the layer:
        u = a[j]*exp( i*k0*N[j]*z)
        v = b[j]*exp(-i*k0*N[j]*z)
        s = Im(conj(u+v)*i*N[j]*(u-v))/N[0]
    for each cell of width h:
        G_cell = Phi*(s_top - s_bottom)/h
check R + T + sum(A) = 1
```

The assignment to `(E, F)` is simultaneous. The cost is proportional to the number of layers plus the number of mesh edges, for each wavelength. No linear system is assembled. For a source whose spectral components do not interfere in the time average, add their $G$ profiles.

## The Beer-Lambert comparison

Let the absorber occupy $0<z<L$, and let $t_f$ be the amplitude transmitted into it through the coating when it is infinitely thick. With a back face present, the amplitudes obey

$$be^{-ikL}=\rho ae^{ikL},\qquad a=t_f+r'b.$$

The first equation is reflection at the back; the second adds to the transmitted wave the part of $b$ reflected at the front. Elimination gives

$$a=\frac{t_f}{1-r'\rho e^{2ikL}},\qquad E=ae^{ikz}\left[1+\rho e^{2ik(L-z)}\right].$$

For the infinitely thick absorber $E=t_fe^{ikz}$. Its flux at $z=0$ is $n|t_f|^2/n_0=1-R_\infty$, because the coating is lossless. Therefore

$$g_{\rm BL}=(1-R_\infty)\alpha e^{-\alpha z}. \tag{9}$$

Dividing the two expressions for $g$ gives (3). The numerator is a standing-wave factor with period $\lambda/2n$. The denominator describes repeated passes between the faces.

When $|\rho|e^{-\alpha L}\ll1$, the denominator tends to one, and Beer-Lambert holds at depths where $|\rho|e^{-\alpha(L-z)}\ll1$. It can still fail near the back face of a thick absorber. With $\rho=0$ it holds at every depth. A 40 µm germanium layer with the coating and optical constants used below on a silicon exit medium reproduces (9) over its first 1000 nm to a relative deviation of at most about $4\times10^{-14}$, the size of the returning-wave term $2|\rho|e^{-\alpha(L-z)}$ at $z=1000$ nm.

The reflectance in (9) must be $R_\infty$, not the reflectance $R$ of the finite stack. The latter includes light that has already crossed the absorber and returned.

## Worked example: germanium on silicon

The example is a surface-illuminated photodiode at 1310 nm. From air downward it has 160 nm Si₃N₄, 100 nm n+ Ge, 900 nm intrinsic Ge, 220 nm p+ Si, 2000 nm SiO₂ and a silicon exit medium. The rough typical indices are 2.0, 4.3, 1.45 and 3.5 for nitride, germanium, oxide and silicon. Both germanium layers have $\alpha=7500$ cm⁻¹; p+ Si has 50 cm⁻¹ of free-carrier absorption.

The energy budget is

$$0.1238+0.2246+0.0682+0.5826+0.0008=1.0000,$$

in the order $R$, $T$, n+ Ge, intrinsic Ge, p+ Si. Direct numerical integration of (4) agrees with $R$, $T$ and every layer absorption to $2.3\times10^{-11}$ in absolute fraction.

For Beer-Lambert, $R_\infty=0.0017$ and the intrinsic layer lies between 100 and 1000 nm below the germanium surface:

$$A_{\rm BL}=(1-0.0017)(e^{-0.075}-e^{-0.75})=0.4546.$$

The transfer-matrix value is larger by a factor 1.28. Equation (3) identifies the source of the excess. Here $|\rho|=0.740$, and the cavity multiplier is 1.013. Relative to the forward wave, the backward wave adds

$$\frac{|\rho|^2e^{-2\alpha L}(e^{0.75}-e^{0.075})}{e^{-0.075}-e^{-0.75}}\approx0.279.$$

Without the interference term this gives $0.4546\times1.013\times1.279=0.589$. Interference, integrated over the intrinsic layer, removes the remaining 0.006. Most of the excess is therefore the second pass of light reflected below the germanium.

Locally, interference is much stronger: $G/G_{\rm BL}$ runs from 0.086 to 2.82. The mean peak spacing is 152.4 nm, against $\lambda/2n=152.3$ nm.

For 1 mW spread uniformly over a 20 µm diameter spot, the irradiance is 318 W/cm². At 0.9464 eV per photon, $\Phi=2.10\times10^{21}$ cm⁻² s⁻¹. The mean generation rate in n+ Ge is

$$\frac{0.0682\,\Phi}{10^{-5}\ \mathrm{cm}}=1.43\times10^{25}\ \mathrm{cm^{-3}\,s^{-1}}.$$

If every pair from intrinsic Ge, and none from n+ Ge, is collected without gain, the responsivity is $0.5826/0.9464=0.616$ A/W. Collecting all n+ pairs as well would raise it to 0.688 A/W. Optical generation alone does not decide between these cases; that requires carrier transport and recombination.

## Transfer to a device mesh

Transport solvers that use cell-averaged sources should receive flux differences. By (7), their sum over a layer equals its absorption on any mesh whose edges include the layer boundaries.

Midpoint sampling misrepresents unresolved fringes. Averaging a cosine of period $P$ over width $h$ multiplies it by

$$\frac{\sin(\pi h/P)}{\pi h/P}.$$

For $h=100$ nm and $P=152.3$ nm this is 0.43, so midpoint sampling exaggerates the fringe contribution by about 2.3. In the last germanium cell it gives $1.1\times10^{24}$ cm⁻³ s⁻¹, while the cell average is $7.2\times10^{24}$ cm⁻³ s⁻¹, an error of 84% relative to the average. The total over both germanium layers is only 4.3% low, because cell errors of opposite sign largely cancel. A reasonable total is thus no evidence of a correct profile. The numerical output lists all ten cells.

## Stability and failure modes

**A closed balance with wrong inputs.** Equation (2) holds for any thicknesses and passive indices. Scanning the oxide over 452 nm, with all else fixed, kept the balance within $10^{-10}$ while intrinsic absorption ranged from 0.455 to 0.588. The balance does detect some coding faults: omitting $n_j/n_0$ from $g$ gives a sum of 0.500 here.

The lower end of the scan is close to Beer-Lambert. When $\delta=m\pi$ in the oxide, with $m$ an integer, its matrix is $\pm1$ and it drops out optically. The remaining Ge/Si reflection is about $(4.3-3.5)/(4.3+3.5)=0.10$ in amplitude, so little light returns.

**Thick absorbing layers.** The amplitude $b$ at the top of a layer is found by subtracting nearly equal numbers when $|b|\ll|a|$. Its rounding error is of order $u|a|$, where $u\approx10^{-16}$ in double precision. Propagation to the bottom multiplies that error by $e^{\alpha d/2}$, while the forward wave falls by the same factor. The relative field error there is therefore of order $ue^{\alpha d}$. At $\alpha d=30$ it is about $10^{-3}$, even if $R$ is accurate.

A remedy is to calculate the backward amplitude $\bar b$ from (6) using $E,F$ at the layer's bottom, and then write

$$E(z)=ae^{ikz}+\bar b e^{ik(d-z)}.$$

Both exponentials now decay away from their reference faces. For extreme thicknesses the sine and cosine in (5) can still overflow; a scattering-matrix recursion, which uses decaying exponentials, is then preferable.

**Very weak absorption.** A flux difference subtracts numbers of order one and has absolute error of order $u$. If $A_j$ approaches that size, use (8), whose terms are each proportional to $\kappa$ as $\kappa\to0$. Evaluate $1-e^{-\alpha d}$ and $e^{\alpha d}-1$ with a library function for $e^x-1$ (`expm1` in the program); direct subtraction would bring back an error of order $u$.

**Oblique light.** For s polarization at incidence angle $\theta$, replace every $N_j$ by $q_j=\sqrt{N_j^2-n_0^2\sin^2\theta}$, taking the root with non-negative imaginary part, and use $T=\mathrm{Re}(q_s)|t|^2/q_0$, which vanishes when $n_0\sin\theta>n_s$. The subtracted quantity is real, so $\mathrm{Im}(q_j^2)=\mathrm{Im}(N_j^2)$ and the absorption formula keeps its form, with $n_0$ in its denominator replaced by $q_0=n_0\cos\theta$. In $G=\Phi g$, $\Phi$ is then the photon flux per unit area of the surface, which is $\cos\theta$ times the flux through a plane perpendicular to the beam. The p polarization has different interface conditions and two electric-field components; this substitution does not cover it.

**Substrate reflections.** The exit medium was assumed to return no light. A 500 µm substrate with a polished, uncoated back face in air violates this. Its power reflectance there is $(2.5/4.5)^2=0.309$. The power first sent back is $0.2246\times0.309=0.069$ of the incident power, but its relative amplitude is $\sqrt{0.069}=0.26$, so interference matters more than the power suggests.

Varying the substrate by half an internal wavelength moves intrinsic absorption between 0.475 and 0.657, or from −18% to +13% relative to 0.583. The phase mean is 0.602. These limits hold for a plane wave. A Gaussian beam of 10 µm waist radius spreads during the 1 mm round trip through the substrate, which weakens the interference and narrows the range to about 0.51–0.65 for a laterally wide absorber; the phase mean is practically unchanged. With constant index the fringes are spaced by $\lambda^2/(2n_sd_s)=0.49$ nm in wavelength, where $d_s$ is the substrate thickness. A laser much narrower than this resolves them; a source spanning many fringes approaches the phase mean, provided the other optical properties vary little over its band.

## Relation to a real photodiode

The layer sequence and micrometre-scale germanium thickness represent a surface-illuminated Ge-on-Si device, not a waveguide-coupled one. The absorption coefficient is a rough value and depends on strain and temperature. Changing it by ±10% moves intrinsic absorption between 0.553 and 0.609, and by ±20% between 0.518 and 0.632; a Ge index of 4.2 or 4.4 gives 0.557 or 0.608. The digits quoted above therefore describe the model stack, not a measured device. For a laser narrow enough to resolve the substrate fringes, reflection from a polished substrate is the largest of the neglected effects sized here, about ±0.07 for the Gaussian beam; an antireflection coating on the back face would weaken it. For a broad source only the phase mean remains, a shift of +0.019, which is smaller than the thickness and heating effects that follow. Changing both Ge thicknesses by −2% or +2% gives intrinsic absorption of 0.551 or 0.608. Heating by 60 K gives 0.609, with rough index shifts of 0.024 in Ge and 0.012 in Si and a 7% rise in Ge absorption from its narrowing gap. An s-polarized plane wave tilted by 2.4°, the divergence angle of a beam of 10 µm waist radius, changes the result by about 0.01%; for p polarization the change is about 0.05%.

The remaining estimates concern whether absorption stays linear and interband. An assumed 50 cm⁻¹ of free-carrier loss in n+ Ge is 0.7% of its interband loss. At 2 V across the intrinsic layer the field is 0.022 MV/cm. A drift speed of $6\times10^6$ cm/s gives a 15 ps transit and about $2\times10^{14}$ carriers per cm³; if these all had one sign, their space-charge field would be roughly 9% of the bias field, and partial cancellation between electrons and holes makes it smaller. The Franz-Keldysh energy is 0.018 eV, well below the 0.166 eV photon excess over the assumed direct gap. This supports using a field-independent absorption coefficient as a first approximation, but does not bound its error. Contact shadowing, the finite lateral width of the absorber and incomplete carrier collection remain outside the calculation.

## Computed values

```
wavelength 1310 nm; photon energy 0.9464 eV
indices: Si3N4 2.0, Ge 4.3, SiO2 1.45, Si 3.5
absorption: Ge 7500, p+ Si 50 cm^-1
kappa: Ge 0.07818, p+ Si 5.212e-04
Si3N4 coating: thickness 160 nm, absorbed fraction 0.000000
n+ Ge: thickness 100 nm, absorbed fraction 0.068181
intrinsic Ge: thickness 900 nm, absorbed fraction 0.582602
p+ Si: thickness 220 nm, absorbed fraction 0.000804
buried SiO2: thickness 2000 nm, absorbed fraction 0.000000
reflectance R 0.123801; transmittance T 0.224612
R + T + integrated absorption - 1: 2.2e-16
largest gap to direct wave integration: 2.3e-11
sum if index factor is omitted: 0.5000
thick-Ge reflectance R_inf: 0.001721
intrinsic Ge absorption, Beer-Lambert: 0.454593
matrix / Beer-Lambert absorption: 1.2816
|rho| 0.7397; |r_front| 0.0520
cavity multiplier: 1.0134
standing-wave factor: 0.0849 to 2.7872
local G/G_BL: 0.0860 to 2.8245
fringe period: measured 152.38 nm, lambda/2n 152.33 nm
power 1 mW; spot diameter 20 um
irradiance 318.31 W/cm2; photon flux 2.0992e+21 cm^-2 s^-1
Ge depth (nm): cell G, midpoint G, Beer-Lambert G (1e24 cm^-3 s^-1)
   0- 100: 14.312, 10.221, 15.142
 100- 200: 15.066, 13.258, 14.048
 200- 300: 20.098, 26.181, 13.033
 300- 400: 11.090, 6.142, 12.091
 400- 500: 13.642, 13.033, 11.217
 500- 600: 17.677, 23.289, 10.407
 600- 700: 8.755, 3.131, 9.655
 700- 800: 12.951, 13.563, 8.957
 800- 900: 15.787, 20.723, 8.310
 900-1000: 7.232, 1.139, 7.709
largest midpoint cell error: 84.2 %
midpoint total error in Ge: -4.34 %
responsivity limit, intrinsic Ge: 0.6156 A/W
oxide scan over 451.7 nm: intrinsic Ge absorption 0.4551 to 0.5875
polished 500 um substrate: absorption 0.4754 to 0.6565
substrate phase mean 0.6020; fringe spacing 0.490 nm
heating 60 K: intrinsic Ge absorption 0.6087
heating inputs: Ge gap 0.78 eV, shift -0.4 meV/K, dn Ge 0.024, dn Si 0.012
heated / original Ge absorption coefficient: 1.0697
Ge thickness -2 %, +2 %: absorption 0.5511, 0.6082
s-polarized tilt 2.39 deg: absorption 0.5825
n+ Ge free-carrier / interband loss: 0.67 %
bias 2 V; bias field 0.0222 MV/cm
drift speed 6.0e+06 cm/s; transit 15.0 ps
carrier density estimate: 2.04e+14 cm^-3
space-charge field estimate: 0.00207 MV/cm
Franz-Keldysh energy 0.0175 eV; photon excess over gap 0.1664 eV
static permittivity 16; reduced mass 0.035 m_e
```
